# Ellipsometry Through Birefringent Viewports: Errors in Psi and Delta: verification in Python

```python
"""Ellipsometry through weakly birefringent viewports.

Result under test: retarding windows aligned with p or s shift only Delta.
With a linear polarizer at 45 deg and state analysis after the exit window,
a misaligned exit window gives, to first order in its retardance delta,
    dPsi = (delta/2) sin(2 theta) sin(Delta),
while a misaligned entrance window changes Psi only at second order.
Symbols: rho = r_p/r_s = tan(Psi) exp(i Delta); theta = fast-axis angle from p
towards s; delta = phase lead of the fast axis; P = polarizer angle from p.
Time factor exp(+i omega t), complex index N = n - i k.
"""
import numpy as np
from scipy import constants
from scipy.optimize import fsolve

rad, deg = np.deg2rad, np.rad2deg
QUARTER = np.pi / 4


def wrap(angle):
    return (angle + np.pi) % (2 * np.pi) - np.pi


def rotate(matrix, theta):
    c, s = np.cos(theta), np.sin(theta)
    r = np.array([[c, -s], [s, c]])
    return r @ matrix @ r.T


def retarder(delta, theta):
    return rotate(np.diag([np.exp(0.5j * delta), np.exp(-0.5j * delta)]), theta)


def sample(psi, delta):
    return np.diag([np.tan(psi) * np.exp(1j * delta), 1.0])


def angles_from_intensities(intensity, fixed_angle):
    """Psi and Delta from six detected intensities."""
    ratio = np.sqrt(intensity(1, 0) / intensity(0, 1))
    phase = np.arctan2(intensity(1, 1j) - intensity(1, -1j),
                       intensity(1, 1) - intensity(1, -1))
    t = np.tan(fixed_angle)
    return np.arctan(ratio * abs(t)), wrap(phase + (np.pi if t < 0 else 0.0))


def read_exit(jones, polarizer=QUARTER):
    """Fixed linear input; the outgoing state is analysed."""
    field = jones @ np.array([np.cos(polarizer), np.sin(polarizer)])
    return angles_from_intensities(
        lambda a, b: abs(np.array([a, b]) @ field) ** 2, polarizer)


def read_entrance(jones, analyser=QUARTER):
    """Scanned input states; fixed linear analyser."""
    row = np.array([np.cos(analyser), np.sin(analyser)])
    return angles_from_intensities(
        lambda a, b: abs(row @ jones @ np.array([a, b])) ** 2, analyser)


def linear_rates(psi, delta, th1, th2, pol):
    """Derived first-order rates: dPsi/d1, dDelta/d1, dPsi/d2, dDelta/d2."""
    t = np.tan(psi) / np.tan(pol)
    weight = ((np.sin(pol) * np.cos(psi)) ** 2
              + (np.cos(pol) * np.sin(psi)) ** 2) / np.sin(2 * pol)
    return np.array([
        0.0,
        np.cos(2 * th1) - np.sin(2 * th1) / np.tan(2 * pol),
        np.sin(2 * th2) * np.sin(delta) * weight,
        np.cos(2 * th2) + np.sin(2 * th2) * np.cos(delta) * (1 - t * t) / (2 * t)])


def numerical_rates(reader, psi, delta, th1, th2, h=1e-5):
    rates = []
    for d1, d2 in ((h, 0.0), (0.0, h)):
        plus = reader(retarder(d2, th2) @ sample(psi, delta) @ retarder(d1, th1))
        minus = reader(retarder(-d2, th2) @ sample(psi, delta) @ retarder(-d1, th1))
        rates += [(plus[0] - minus[0]) / (2 * h), wrap(plus[1] - minus[1]) / (2 * h)]
    return np.array(rates)


# ---------------- tests of the window theory on random cases ----------------
rng = np.random.default_rng(7)
worst_rate = 0.0
for _ in range(60):
    psi, delta = rad(rng.uniform(12, 78)), rng.uniform(-np.pi, np.pi)
    th1, th2 = rng.uniform(-np.pi / 2, np.pi / 2, 2)
    big1, big2 = rng.uniform(0.1, 1.4, 2)
    pol = rad(rng.uniform(25, 65)) * rng.choice([-1, 1])
    s = sample(psi, delta)

    # Aligned windows, large retardance: Psi unchanged, Delta shifted.
    k1, k2 = rng.integers(0, 2, 2)
    got = read_exit(retarder(big2, k2 * np.pi / 2) @ s
                    @ retarder(big1, k1 * np.pi / 2), pol)
    assert abs(got[0] - psi) < 1e-11
    assert abs(wrap(got[1] - delta - (-1) ** k1 * big1 - (-1) ** k2 * big2)) < 1e-11

    # First-order rates against finite differences of simulated readings.
    found = numerical_rates(lambda j: read_exit(j, pol), psi, delta, th1, th2)
    error = np.max(abs(found - linear_rates(psi, delta, th1, th2, pol)))
    worst_rate = max(worst_rate, error)
    assert error < 1e-5

    # Exact Psi for a misaligned exit window.
    j = retarder(big2, th2) @ s
    sn, cs, v = np.sin(2 * th2), np.cos(2 * th2), 1 - np.cos(big2)
    closed = (np.cos(2 * psi) * (1 - sn ** 2 * v)
              - np.sin(2 * psi) * np.cos(delta) * sn * cs * v
              - np.sin(2 * psi) * np.sin(delta) * sn * np.sin(big2))
    assert abs(np.cos(2 * read_exit(j)[0]) - closed) < 1e-11
    # The diagonal ratio alone keeps the true Psi.
    assert abs(abs(j[0, 0] / j[1, 1]) - np.tan(psi)) < 1e-11 * (1 + np.tan(psi))

    # Exact Psi for a misaligned entrance window.
    u = np.sin(4 * th1) * np.sin(big1 / 2) ** 2
    got = read_exit(s @ retarder(big1, th1))[0]
    assert abs(got - np.arctan(np.tan(psi) * np.sqrt((1 + u) / (1 - u)))) < 1e-11

    # Average of readings at +45 and -45 deg: cross terms cancel.
    zone = 0.5 * sum(numerical_rates(lambda j, p=p: read_exit(j, p),
                                     psi, delta, th1, th2)
                     for p in (QUARTER, -QUARTER))
    assert np.max(abs(zone - [0, np.cos(2 * th1), 0, np.cos(2 * th2)])) < 1e-5

    # Scanned input and fixed analyser: the windows exchange their roles.
    swapped = numerical_rates(read_entrance, psi, delta, th1, th2)
    expected = linear_rates(psi, delta, th2, th1, QUARTER)
    assert np.max(abs(swapped - expected[[2, 3, 0, 1]])) < 1e-5

# With sin(Delta) = 0 the exit-window error of Psi is quadratic.
quad = [read_exit(retarder(d, rad(20)) @ sample(rad(30), np.pi))[0] - rad(30)
        for d in (0.02, 0.01)]
quad_ratio = quad[0] / quad[1]
assert abs(quad_ratio - 4) < 0.01


# ---------------- film model ----------------
def film_rho(layers, substrate, angle):
    """Airy recursion; layers = [(index, thickness in nm), ...] from the top."""
    n = np.array([1.0] + [x[0] for x in layers] + [substrate], dtype=complex)
    c = np.sqrt(1 - (np.sin(angle) / n) ** 2)
    result = []
    for pol in "ps":
        total = 0.0
        for i in range(len(n) - 2, -1, -1):
            a, b = ((n[i + 1] * c[i], n[i] * c[i + 1]) if pol == "p"
                    else (n[i] * c[i], n[i + 1] * c[i + 1]))
            face = (a - b) / (a + b)
            if i == len(n) - 2:
                total = face
            else:
                beta = 2 * np.pi * n[i + 1] * c[i + 1] * layers[i][1] / WAVELENGTH
                z = total * np.exp(-2j * beta)
                total = (face + z) / (1 + face * z)
        result.append(total)
    return result[0] / result[1]


def film_rho_matrix(layers, substrate, angle):
    """Independent road: characteristic matrices of tangential fields."""
    def cosine(n):
        return np.sqrt(1 - (np.sin(angle) / n) ** 2 + 0j)
    out = []
    for pol in "ps":
        def admittance(n):
            return n / cosine(n) if pol == "p" else n * cosine(n)
        vec = np.array([1.0, admittance(substrate)], dtype=complex)
        for n, thick in reversed(layers):
            b = 2 * np.pi * n * cosine(n) * thick / WAVELENGTH
            y = admittance(n)
            vec = np.array([[np.cos(b), 1j * np.sin(b) / y],
                            [1j * y * np.sin(b), np.cos(b)]]) @ vec
        y0 = admittance(1.0)
        out.append((y0 * vec[0] - vec[1]) / (y0 * vec[0] + vec[1]))
    return -out[0] / out[1]   # p direction reverses between the two conventions


# Rough typical inputs: Cu2O film on a transparent substrate, glass viewports.
WAVELENGTH = 633.0                 # nm
N_FILM, N_SUB, THICK = 2.8, 1.7, 30.0
AOI = rad(70.0)
STRESS, STRESS_OPTIC, WINDOW_MM, N_WINDOW = 0.2, 3.5, 5.0, 1.46
AXIS = rad(20.0)
path_nm = STRESS * 1e6 * STRESS_OPTIC * 1e-12 * WINDOW_MM * 1e6
RET = 2 * np.pi * path_nm / WAVELENGTH
energy = constants.h * constants.c / (WAVELENGTH * 1e-9) / constants.e

test_stack = [(2.0 - 0.05j, 3.0), (N_FILM - 0.1j, 41.0)]
assert abs(film_rho(test_stack, N_SUB, AOI)
           - film_rho_matrix(test_stack, N_SUB, AOI)) < 1e-11


def errors(rho, w1, w2, pol=QUARTER):
    psi, delta = np.arctan(abs(rho)), np.angle(rho)
    got = read_exit(w2 @ np.diag([rho, 1]) @ w1, pol)
    return np.array([got[0] - psi, wrap(got[1] - delta)])


ID = np.eye(2)
W = retarder(RET, AXIS)
print("INPUTS (rough typical values)")
print(f"wavelength {WAVELENGTH:.0f} nm; photon energy {energy:.3f} eV")
print(f"film index {N_FILM}; substrate index {N_SUB}; incidence {deg(AOI):.0f} deg")
print(f"window: stress {STRESS} MPa, coefficient {STRESS_OPTIC} 1/TPa")
print(f"window: thickness {WINDOW_MM:.0f} mm, index {N_WINDOW}")
print(f"retardance: path {path_nm:.2f} nm, delta {deg(RET):.3f} deg")
print(f"fast-axis angle of each window {deg(AXIS):.0f} deg from p")

print("GROWTH, exit window only: exact error | first-order error (deg)")
print("d(nm)   Psi    Delta     dPsi  | linear   dDelta | linear")
for d in (0, 10, 20, 30, 40, 50):
    rho = film_rho([(N_FILM, float(d))], N_SUB, AOI)
    psi, delta = np.arctan(abs(rho)), np.angle(rho)
    e = errors(rho, ID, W)
    lin = RET * linear_rates(psi, delta, 0.0, AXIS, QUARTER)[2:]
    assert abs(e[0] - lin[0]) < RET ** 2 and abs(e[1] - lin[1]) < 5 * RET ** 2
    print(f"{d:4d} {deg(psi):7.3f} {deg(delta):9.3f} {deg(e[0]):8.4f} |"
          f"{deg(lin[0]):8.4f} {deg(e[1]):8.4f} |{deg(lin[1]):8.4f}")

rho0 = film_rho([(N_FILM, THICK)], N_SUB, AOI)
psi0, delta0 = np.arctan(abs(rho0)), np.angle(rho0)
print(f"AT {THICK:.0f} nm: sin Delta {np.sin(delta0):.4f}, cos Delta "
      f"{np.cos(delta0):.4f}, cot 2Psi {1 / np.tan(2 * psi0):.4f}")
for angle in (0, 5, 20, 45, 90):
    e = deg(errors(rho0, ID, retarder(RET, rad(angle))))
    print(f"exit axis {angle:2d} deg: dPsi {e[0]:.4f} deg, dDelta {e[1]:.4f} deg")
goal = rad(0.01)
tolerance = 0.5 * np.arcsin(2 * goal / (RET * abs(np.sin(delta0))))
check = abs(errors(rho0, ID, retarder(RET, tolerance))[0])
assert abs(check / goal - 1) < 0.05
print(f"axis tolerance for |dPsi| = {deg(goal):.2f} deg: {deg(tolerance):.3f} deg")

e_in, e_both = errors(rho0, W, ID), errors(rho0, W, W)
e_minus = errors(rho0, W, W, -QUARTER)
e_zone = 0.5 * (e_both + e_minus)
e_aligned = errors(rho0, retarder(RET, 0), retarder(RET, 0))
for name, e in (("entrance only", e_in), ("both, P=+45 deg", e_both),
                ("both, P=-45 deg", e_minus), ("both, zone average", e_zone),
                ("both aligned", e_aligned)):
    print(f"{name}: dPsi {deg(e[0]) + 0.0:.5f} deg, dDelta {deg(e[1]):.4f} deg")

print("FALSE FILM PARAMETERS from inverting the readings")
for name, e in (("aligned", e_aligned), ("misaligned", e_both),
                ("zone average", e_zone)):
    target = np.tan(psi0 + e[0]) * np.exp(1j * (delta0 + e[1]))

    def mismatch(x):
        z = film_rho([(x[0], 10 * x[1])], N_SUB, AOI) - target
        return [z.real, z.imag]
    fit = fsolve(mismatch, [N_FILM, THICK / 10], xtol=1e-12)
    assert np.max(np.abs(mismatch(fit))) < 1e-8
    print(f"{name}: index {fit[0]:.4f}, thickness {10 * fit[1]:.3f} nm")

print("NEGLECTED IN SAMPLE: change of true Psi, Delta; window dPsi (deg)")
K_FILM, DNDT, HEATING, ROUGH, D_AOI = 0.1, 1e-4, 400.0, 2.0, 0.1
eps = N_FILM ** 2
n_rough = np.sqrt((eps + 1 + np.sqrt((eps + 1) ** 2 + 32 * eps)) / 8)
cases = (
    (f"absorption k={K_FILM}", film_rho([(N_FILM - 1j * K_FILM, THICK)], N_SUB, AOI)),
    (f"heating {HEATING:.0f} K at {DNDT:.0e}/K",
     film_rho([(N_FILM + DNDT * HEATING, THICK)], N_SUB, AOI)),
    (f"roughness {ROUGH:.0f} nm, half void",
     film_rho([(n_rough, ROUGH), (N_FILM, THICK)], N_SUB, AOI)),
    (f"incidence +{D_AOI} deg",
     film_rho([(N_FILM, THICK)], N_SUB, AOI + rad(D_AOI))))
for name, rho in cases:
    change = deg(np.arctan(abs(rho)) - psi0), deg(wrap(np.angle(rho) - delta0))
    print(f"{name}: {change[0]:.3f}, {change[1]:.3f}; "
          f"{deg(errors(rho, W, W)[0]):.4f}")

print("NEGLECTED IN EXIT WINDOW")
TILT = rad(2.0)
c0, c1 = np.cos(TILT), np.sqrt(1 - (np.sin(TILT) / N_WINDOW) ** 2)
diattenuation = ((c0 + N_WINDOW * c1) / (N_WINDOW * c0 + c1)) ** 2
tilted = errors(rho0, ID, np.diag([diattenuation, 1]) @ W) - errors(rho0, ID, W)
print(f"tilt {deg(TILT):.0f} deg: extra dPsi {deg(tilted[0]):.5f} deg")
reflectance = ((N_WINDOW - 1) / (N_WINDOW + 1)) ** 2
print(f"reflectance of one window face {reflectance:.4f}")


def etalon(phase, theta):
    phases = np.array([phase - RET / 2, phase + RET / 2])
    amps = np.exp(-1j * phases) / (1 - reflectance * np.exp(-2j * phases))
    return rotate(np.diag(amps), theta)


for name, theta in (("aligned", 0.0), ("misaligned", AXIS)):
    ideal = errors(rho0, ID, retarder(RET, theta))
    extra = np.array([errors(rho0, ID, etalon(f, theta)) - ideal
                      for f in np.linspace(0, np.pi, 181)])
    top = deg(np.max(abs(extra), axis=0))
    print(f"coherent multiple reflection, {name}: up to "
          f"{top[0]:.4f} deg Psi, {top[1]:.4f} deg Delta")

print(f"TESTS: largest error of first-order rates {worst_rate:.1e}")
print(f"Psi error ratio on halving delta at sin Delta = 0: {quad_ratio:.4f}")
print("checks complete")
```

Output:

```
INPUTS (rough typical values)
wavelength 633 nm; photon energy 1.959 eV
film index 2.8; substrate index 1.7; incidence 70 deg
window: stress 0.2 MPa, coefficient 3.5 1/TPa
window: thickness 5 mm, index 1.46
retardance: path 3.50 nm, delta 1.991 deg
fast-axis angle of each window 20 deg from p
GROWTH, exit window only: exact error | first-order error (deg)
d(nm)   Psi    Delta     dPsi  | linear   dDelta | linear
   0  16.246    -0.000   0.0197 | -0.0000   3.5316 |  3.5339
  10  15.229   -39.565  -0.3933 | -0.4075   3.2684 |  3.2021
  20  13.798   -72.338  -0.6055 | -0.6096   2.3357 |  2.2675
  30  13.012  -100.915  -0.6292 | -0.6282   1.0385 |  1.0286
  40  12.693  -127.834  -0.5047 | -0.5053  -0.1706 | -0.1290
  50  12.592  -154.061  -0.2751 | -0.2798  -0.9632 | -0.9221
AT 30 nm: sin Delta -0.9819, cos Delta -0.1894, cot 2Psi 2.0482
exit axis  0 deg: dPsi 0.0000 deg, dDelta 1.9905 deg
exit axis  5 deg: dPsi -0.1702 deg, dDelta 1.8365 deg
exit axis 20 deg: dPsi -0.6292 deg, dDelta 1.0385 deg
exit axis 45 deg: dPsi -0.9759 deg, dDelta -0.8372 deg
exit axis 90 deg: dPsi 0.0000 deg, dDelta -1.9905 deg
axis tolerance for |dPsi| = 0.01 deg: 0.293 deg
entrance only: dPsi 0.00373 deg, dDelta 1.5247 deg
both, P=+45 deg: dPsi -0.62840 deg, dDelta 2.6357 deg
both, P=-45 deg: dPsi 0.62906 deg, dDelta 3.4239 deg
both, zone average: dPsi 0.00033 deg, dDelta 3.0298 deg
both aligned: dPsi 0.00000 deg, dDelta 3.9810 deg
FALSE FILM PARAMETERS from inverting the readings
aligned: index 2.7917, thickness 28.803 nm
misaligned: index 2.7315, thickness 31.188 nm
zone average: index 2.7939, thickness 29.082 nm
NEGLECTED IN SAMPLE: change of true Psi, Delta; window dPsi (deg)
absorption k=0.1: -1.723, -4.351; -0.6192
heating 400 K at 1e-04/K: 0.344, -3.180; -0.6217
roughness 2 nm, half void: -0.700, -3.355; -0.6215
incidence +0.1 deg: -0.025, 0.796; -0.6297
NEGLECTED IN EXIT WINDOW
tilt 2 deg: extra dPsi 0.00145 deg
reflectance of one window face 0.0350
coherent multiple reflection, aligned: up to 0.0306 deg Psi, 0.1442 deg Delta
coherent multiple reflection, misaligned: up to 0.0483 deg Psi, 0.2258 deg Delta
TESTS: largest error of first-order rates 1.0e-09
Psi error ratio on halving delta at sin Delta = 0: 3.9999
checks complete
```
